# Fang-Howard estimate and exact Airy level in a triangular well: test program

```python
"""
Result under test: for H = -(1/2m) d^2/dz^2 + F z on z > 0 with psi(0) = 0,
the Fang-Howard function z exp(-b z/2) has its lowest energy
    E_FH = (3/2)^(5/3) (F^2/m)^(1/3)   at   b = (12 m F)^(1/3),
about 5.9 percent above the exact level E_1 = a1 (F^2/(2m))^(1/3).
m: mass, F: slope of the potential, b: trial parameter, -a1: first zero of Ai.
Atomic units are used for the general tests; eV and angstrom for GaN.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, minimize_scalar
from scipy.special import ai_zeros, airy, gammaincc

zeros = -ai_zeros(2)[0]
a1, a2 = zeros


def integral(function, low, high):
    return quad(function, low, high, epsabs=1e-12, epsrel=1e-10, limit=300)[0]


def mean_energy(psi, slope_psi, mass, force, far):
    """Energy of an unnormalized trial function, straight from the definition."""
    norm = integral(lambda z: psi(z)**2, 0, far)
    kinetic = integral(lambda z: slope_psi(z)**2, 0, far) / (2 * mass)
    potential = force * integral(lambda z: z * psi(z)**2, 0, far)
    return kinetic / norm, potential / norm


def fang_howard_energy(b, mass, force):
    return mean_energy(lambda z: z * np.exp(-b * z / 2),
                       lambda z: (1 - b * z / 2) * np.exp(-b * z / 2),
                       mass, force, 50 / b)


def gaussian_energy(a, mass, force):
    return mean_energy(lambda z: z * np.exp(-a * z**2 / 2),
                       lambda z: (1 - a * z**2) * np.exp(-a * z**2 / 2),
                       mass, force, 10 / np.sqrt(a))


def grid_levels(potential, inverse_mass, step, prefactor, count):
    """Lowest states by finite differences; inverse masses sit at midpoints."""
    diagonal = prefactor * (inverse_mass[:-1] + inverse_mass[1:]) / step**2
    off_diagonal = -prefactor * inverse_mass[1:-1] / step**2
    return eigh_tridiagonal(diagonal + potential, off_diagonal,
                            select='i', select_range=(0, count - 1))


# General tests in atomic units, for two different masses and slopes.
for mass, force in [(1.0, 1.0), (0.2, 0.03)]:
    scale = (force**2 / mass)**(1 / 3)
    b_best = (12 * mass * force)**(1 / 3)
    for b in (0.6 * b_best, 1.7 * b_best):
        kinetic, potential = fang_howard_energy(b, mass, force)
        assert abs(kinetic / (b**2 / (8 * mass)) - 1) < 1e-7
        assert abs(potential / (3 * force / b) - 1) < 1e-7
    search = minimize_scalar(
        lambda b: sum(fang_howard_energy(b, mass, force)),
        bounds=(0.3 * b_best, 3 * b_best), method='bounded',
        options={'xatol': 1e-7})
    assert abs(search.x / b_best - 1) < 1e-4
    assert abs(search.fun / (1.5**(5 / 3) * scale) - 1) < 1e-7
    kinetic, potential = fang_howard_energy(search.x, mass, force)
    assert abs(potential / kinetic - 2) < 1e-3

    length = (2 * mass * force)**(-1 / 3)
    step = 0.01 * length
    grid = step * np.arange(1, 1500)
    energy_grid = grid_levels(force * grid, np.full(len(grid) + 1, 1 / mass),
                              step, 0.5, 2)[0]
    energy_airy = zeros * (force**2 / (2 * mass))**(1 / 3)
    # The finite-difference error is of relative order (step/length)^2.
    assert np.allclose(energy_grid, energy_airy, rtol=1e-4)
    assert abs(search.fun / energy_grid[0] - 1.059) < 5e-4

    search_gauss = minimize_scalar(
        lambda a: sum(gaussian_energy(a, mass, force)),
        bounds=(0.05 / length**2, 5 / length**2), method='bounded',
        options={'xatol': 1e-7})
    gauss_coefficient = (81 / (4 * np.pi))**(1 / 3)
    assert abs(search_gauss.fun / (gauss_coefficient * scale) - 1) < 1e-7

# Shape of the two states; excess as the integral of a square, for m = F = 1.
fh_coefficient = 1.5**(5 / 3)
exact_coefficient = a1 / 2**(1 / 3)
b_unit = 12**(1 / 3)
k_unit = 2**(1 / 3)


def fh_unit(z):
    return np.sqrt(b_unit**3 / 2) * z * np.exp(-b_unit * z / 2)


def exact_unit(z):
    return airy(k_unit * z - a1)[0]


def excess_density(z):
    value, slope = airy(k_unit * z - a1)[:2]
    trial_slope = np.sqrt(b_unit**3 / 2) * (1 - b_unit * z / 2) \
        * np.exp(-b_unit * z / 2)
    return 0.5 * (trial_slope - fh_unit(z) * k_unit * slope / value)**2


excess_inside = integral(excess_density, 0, exact_coefficient)
excess_outside = integral(excess_density, exact_coefficient, 25)
excess_total = excess_inside + excess_outside
assert abs(excess_total - (fh_coefficient - exact_coefficient)) < 1e-6

exact_norm = integral(lambda z: exact_unit(z)**2, 0, 25)
mean_z_unit = integral(lambda z: z * exact_unit(z)**2, 0, 25) / exact_norm
assert abs(mean_z_unit - 2 * exact_coefficient / 3) < 1e-7
kinetic_square = integral(
    lambda z: ((exact_coefficient - z) * exact_unit(z))**2, 0, 25) / exact_norm
assert abs(kinetic_square - exact_coefficient**2 / 5) < 1e-7
overlap = integral(lambda z: fh_unit(z) * exact_unit(z), 0, 25)**2 / exact_norm

# Average field on a neutral sheet's own electrons: half the interface field.
half = integral(lambda z: fh_unit(z)**2 * gammaincc(3, b_unit * z), 0, 25)
assert abs(half - 0.5) < 1e-7

# GaN example: rough typical inputs.
mass_gan, mass_barrier = 0.2, 0.3
permittivity = 10.0
field_mv_cm = 1.0
offset = 1.8            # eV
barrier_width = 30.0    # angstrom
gap = 3.4               # eV
breakdown_mv_cm = 3.0
temperature = 300.0     # K

hb2 = const.hbar**2 / (2 * const.m_e) / const.e * 1e20   # eV angstrom^2
slope_ev = field_mv_cm * 1e8 * 1e-10                     # eV per angstrom
thermal = const.k * temperature / const.e
airy_length = (hb2 / (mass_gan * slope_ev))**(1 / 3)
energy_exact = a1 * slope_ev * airy_length
energy_second = a2 * slope_ev * airy_length
b_gan = (6 * mass_gan * slope_ev / hb2)**(1 / 3)
kinetic_gan = hb2 * b_gan**2 / (4 * mass_gan)
potential_gan = 3 * slope_ev / b_gan
energy_fh = kinetic_gan + potential_gan
mean_fh = 3 / b_gan
mean_exact = 2 * energy_exact / (3 * slope_ev)
assert abs(energy_fh / energy_exact
           - fh_coefficient / exact_coefficient) < 1e-9

step = 0.1
grid = step * np.arange(1, 2500)
energy_grid = grid_levels(slope_ev * grid,
                          np.full(len(grid) + 1, 1 / mass_gan),
                          step, hb2, 2)[0]
assert np.allclose(energy_grid, [energy_exact, energy_second], atol=2e-5)

# Finite flat barrier: Airy function joined to a decaying exponential.


def decay_rate(energy):
    return np.sqrt(mass_barrier * (offset - energy) / hb2)


def mismatch(energy):
    value, slope = airy(-energy / (slope_ev * airy_length))[:2]
    return (mass_barrier * slope
            - decay_rate(energy) * airy_length * mass_gan * value)


energy_barrier = brentq(mismatch, 1.02 * slope_ev * airy_length, energy_exact)
kappa = decay_rate(energy_barrier)
start = -energy_barrier / (slope_ev * airy_length)
weight_well = airy_length * integral(lambda x: airy(x)[0]**2, start, 20)
weight_barrier = airy(start)[0]**2 / (2 * kappa)
share_barrier = weight_barrier / (weight_well + weight_barrier)
tunnel_factor = np.exp(-2 * kappa * barrier_width)

index = np.arange(1, 2900)
grid = step * (index - 400)
potential = np.where(index < 400, offset, slope_ev * grid)
potential[index == 400] = offset / 2
midpoints = step * (np.arange(0, 2900) + 0.5 - 400)
inverse_mass = np.where(midpoints < 0, 1 / mass_barrier, 1 / mass_gan)
levels, states = grid_levels(potential, inverse_mass, step, hb2, 1)
assert abs(levels[0] - energy_barrier) < 3e-4
share_grid = np.sum(states[index < 400, 0]**2) + states[399, 0]**2 / 2
assert abs(share_grid - share_barrier) < 1e-3

# Sheet density whose own average field equals the chosen field.
density_m2 = (2 * const.epsilon_0 * permittivity
              * field_mv_cm * 1e8 / const.e)
density = density_m2 * 1e-20                              # per angstrom^2
states_per_ev = mass_gan / (2 * np.pi * hb2)
fermi_energy = density / states_per_ev


def hartree(box, step):
    """Self-consistent levels at the given temperature, infinite wall kept."""
    grid = step * np.arange(1, int(round(box / step)))
    inverse_mass = np.full(len(grid) + 1, 1 / mass_gan)
    potential = slope_ev * grid
    for _ in range(1500):
        levels, states = grid_levels(potential, inverse_mass, step, hb2, 24)

        def filling(mu):
            return (states_per_ev * thermal
                    * np.logaddexp(0, (mu - levels) / thermal))

        mu = brentq(lambda x: filling(x).sum() - density,
                    levels[0] - 1, levels[0] + 1)
        share = filling(mu) / density
        profile = (states**2) @ share
        enclosed = np.cumsum(profile) - profile / 2
        force = 2 * slope_ev * (1 - enclosed)
        updated = step * (slope_ev + np.cumsum(force) - force / 2)
        change = np.max(np.abs(updated - potential))
        if change < 1e-5:
            return levels[0], levels[1], share[0], mu
        potential = potential + 0.06 * (updated - potential)
    raise AssertionError("self-consistent potential did not converge")


hartree_first, hartree_second, hartree_share, hartree_mu = hartree(300.0, 0.5)
check_first = hartree(400.0, 1.0)[0]
# The thermal tail of the charge depends weakly on the box.
assert abs(check_first - hartree_first) < 5e-3

shift_parabolic = -(energy_exact**2 / 5) / gap
shift_mass = energy_exact * (1.1**(-1 / 3) - 1)
excess_percent = 100 * (fh_coefficient / exact_coefficient - 1)
gauss_percent = 100 * (gauss_coefficient / exact_coefficient - 1)
assert round(excess_percent, 1) == 5.9

print("GENERAL RESULT (energies in units of (F^2/m)^(1/3))")
print(f"magnitude of first Airy zero a1 = {a1:.5f}")
print(f"Fang-Howard minimum = {fh_coefficient:.5f}")
print(f"exact level = {exact_coefficient:.5f}")
print(f"Fang-Howard excess = {excess_percent:.2f} percent")
print(f"excess from square integral = {excess_total:.5f}")
print(f"part of square integral inside turning point = {100*excess_inside/excess_total:.1f} percent")
print(f"part of square integral beyond turning point = {100*excess_outside/excess_total:.1f} percent")
print(f"squared overlap with exact state = {overlap:.4f}")
print(f"Gaussian trial minimum = {gauss_coefficient:.5f}")
print(f"Gaussian trial excess = {gauss_percent:.2f} percent")
print("GaN EXAMPLE, rough inputs")
print(f"mass in GaN = {mass_gan:.2f} electron masses")
print(f"relative permittivity = {permittivity:.0f}")
print(f"field = {field_mv_cm:.1f} MV/cm")
print(f"slope F = {slope_ev:.3f} eV/angstrom")
print(f"hbar^2/(2 m_e) = {hb2:.4f} eV angstrom^2")
print(f"Airy length = {airy_length:.2f} angstrom")
print(f"best b = {b_gan:.4f} 1/angstrom")
print(f"Fang-Howard kinetic energy = {kinetic_gan:.4f} eV")
print(f"Fang-Howard potential energy = {potential_gan:.4f} eV")
print(f"Fang-Howard energy = {energy_fh:.4f} eV")
print(f"exact ground level = {energy_exact:.4f} eV")
print(f"variational error = {energy_fh-energy_exact:.4f} eV")
print(f"mean distance, Fang-Howard = {mean_fh:.2f} angstrom")
print(f"same in nm = {mean_fh/10:.3f} nm")
print(f"mean distance, exact = {mean_exact:.2f} angstrom")
print(f"same in nm = {mean_exact/10:.3f} nm")
print("NEGLECTED EFFECTS")
print(f"barrier: offset = {offset:.1f} eV, mass = {mass_barrier:.1f}")
print(f"level with finite barrier = {energy_barrier:.4f} eV")
print(f"finite-barrier shift = {energy_barrier-energy_exact:.4f} eV")
print(f"probability in barrier = {100*share_barrier:.2f} percent")
print(f"barrier width = {barrier_width:.0f} angstrom")
print(f"tunnelling factor exp(-2 kappa d) = {tunnel_factor:.1e}")
print(f"sheet density = {density_m2*1e-4:.2e} cm^-2")
print(f"one-subband Fermi energy = {fermi_energy:.4f} eV")
print(f"fixed-field subband spacing = {energy_second-energy_exact:.4f} eV")
print(f"temperature = {temperature:.0f} K, kT = {thermal:.4f} eV")
print(f"Hartree first level = {hartree_first:.3f} eV")
print(f"Hartree minus fixed-field level = {hartree_first-energy_exact:.3f} eV")
print(f"Hartree subband spacing = {hartree_second-hartree_first:.3f} eV")
print(f"Hartree Fermi level above first = {hartree_mu-hartree_first:.3f} eV")
print(f"electrons in first subband = {100*hartree_share:.0f} percent")
print(f"band gap = {gap:.1f} eV")
print(f"nonparabolic shift = {shift_parabolic:.4f} eV")
print(f"shift for 10 percent more mass = {shift_mass:.4f} eV")
print(f"rough breakdown field = {breakdown_mv_cm:.0f} MV/cm")
print(f"average field / breakdown = {field_mv_cm/breakdown_mv_cm:.2f}")
print(f"interface field / breakdown = {2*field_mv_cm/breakdown_mv_cm:.2f}")
print("ALL CHECKS PASSED")
```

Output:

```
GENERAL RESULT (energies in units of (F^2/m)^(1/3))
magnitude of first Airy zero a1 = 2.33811
Fang-Howard minimum = 1.96556
exact level = 1.85576
Fang-Howard excess = 5.92 percent
excess from square integral = 0.10980
part of square integral inside turning point = 57.6 percent
part of square integral beyond turning point = 42.4 percent
squared overlap with exact state = 0.9673
Gaussian trial minimum = 1.86105
Gaussian trial excess = 0.29 percent
GaN EXAMPLE, rough inputs
mass in GaN = 0.20 electron masses
relative permittivity = 10
field = 1.0 MV/cm
slope F = 0.010 eV/angstrom
hbar^2/(2 m_e) = 3.8100 eV angstrom^2
Airy length = 12.40 angstrom
best b = 0.1466 1/angstrom
Fang-Howard kinetic energy = 0.1023 eV
Fang-Howard potential energy = 0.2047 eV
Fang-Howard energy = 0.3070 eV
exact ground level = 0.2898 eV
variational error = 0.0171 eV
mean distance, Fang-Howard = 20.47 angstrom
same in nm = 2.047 nm
mean distance, exact = 19.32 angstrom
same in nm = 1.932 nm
NEGLECTED EFFECTS
barrier: offset = 1.8 eV, mass = 0.3
level with finite barrier = 0.2500 eV
finite-barrier shift = -0.0398 eV
probability in barrier = 1.10 percent
barrier width = 30 angstrom
tunnelling factor exp(-2 kappa d) = 7.9e-10
sheet density = 1.11e+13 cm^-2
one-subband Fermi energy = 0.1323 eV
fixed-field subband spacing = 0.2169 eV
temperature = 300 K, kT = 0.0259 eV
Hartree first level = 0.398 eV
Hartree minus fixed-field level = 0.108 eV
Hartree subband spacing = 0.123 eV
Hartree Fermi level above first = 0.113 eV
electrons in first subband = 85 percent
band gap = 3.4 eV
nonparabolic shift = -0.0049 eV
shift for 10 percent more mass = -0.0091 eV
rough breakdown field = 3 MV/cm
average field / breakdown = 0.33
interface field / breakdown = 0.67
ALL CHECKS PASSED
```
